# Lattice mismatch and six-to-seven matching of GaN on sapphire

## Problem

A c-plane GaN film lies on c-plane sapphire. Its in-plane $a$ axis is turned by 30 degrees from the $a$ axis of sapphire. Use the rough room-temperature lattice constants

$$a_g=0.3189\ \text{nm}\quad(\text{GaN}),\qquad a_s=0.4758\ \text{nm}\quad(\text{sapphire}).$$

Treat both crystals as rigid and unstrained, and take the rotation as given.

(a) Find the spacing $b$ of sapphire sites along the GaN $a$ axis. Is $b$ a repeat distance of the sapphire crystal?

(b) Find the mismatch relative to $b$, and the strain of a film forced to take the spacing $b$.

(c) Show that six GaN periods nearly match seven periods $b$. Give the remaining error, and explain why six is the right number.

(d) On average, how far apart are the places along a GaN row where a substrate site has no partner in the film?

(e) Find a surface cell that nearly repeats in both crystals, using true lattice vectors of sapphire.

## Hints

1. Look at sapphire along its $c$ axis. The aluminium atoms stand in three columns per surface cell: at the origin, at $(2\mathbf a_1+\mathbf a_2)/3$ and at $(\mathbf a_1+2\mathbf a_2)/3$, where $\mathbf a_1$ and $\mathbf a_2$ are the surface lattice vectors at 120 degrees. Find the lengths and directions of the last two vectors.
2. A mismatch is a difference divided by a reference length. Part (b) uses two different references.
3. Compare $n$ film periods with $n+1$ substrate periods, and ask for which $n$ the difference vanishes.
4. Count the sites of each crystal along the same long length.
5. A vector that joins two aluminium columns need not be a translation of the crystal. Find which combinations are.

## Solution

### (a) The reduced sapphire period

Choose Cartesian axes with $x$ along the sapphire $a$ axis:

$$\mathbf a_1=a_s(1,0),\qquad \mathbf a_2=a_s\left(-\tfrac12,\tfrac{\sqrt3}{2}\right).$$

The two column positions of the first hint are

$$\mathbf u=\frac{2\mathbf a_1+\mathbf a_2}{3}=a_s\left(\tfrac12,\tfrac{\sqrt3}{6}\right),\qquad
\mathbf v=\frac{\mathbf a_1+2\mathbf a_2}{3}=a_s\left(0,\tfrac{1}{\sqrt3}\right).$$

The length of $\mathbf u$ follows from

$$|\mathbf u|^2=a_s^2\left(\tfrac14+\tfrac1{12}\right)=\frac{a_s^2}{3},$$

and $\mathbf v$ has the same length. The slope of $\mathbf u$ is $(\sqrt3/6)/(1/2)=1/\sqrt3$, so it points 30 degrees from the sapphire $a$ axis. The vector $\mathbf v$ points at 90 degrees. Two equal vectors 60 degrees apart generate a triangular lattice, whose spacing here is

$$b=\frac{a_s}{\sqrt3}=\frac{0.4758\ \text{nm}}{1.7321}=0.2747\ \text{nm}.$$

This lattice contains all the columns, because $\mathbf a_1=2\mathbf u-\mathbf v$ and $\mathbf a_2=2\mathbf v-\mathbf u$. It contains nothing else, because its cell area is proportional to $b^2=a_s^2/3$: there are three lattice points per sapphire surface cell, and there are three columns. The GaN $a$ axis, at 30 degrees, runs along $\mathbf u$, so $b$ is the spacing to compare with $a_g$.

The spacing $b$ is nevertheless not a repeat distance of sapphire. The vector $k\mathbf u=k(2\mathbf a_1+\mathbf a_2)/3$ has whole-number coefficients only when $k$ is a multiple of three. The true repeat along this row is therefore $3b=0.8241$ nm. Moreover, each double layer of aluminium fills two of the three columns. The "reduced period" is a spacing of sites seen in projection, some of which are empty in any one double layer.

An ideal close-packed oxygen layer has the same spacing and directions. In sapphire the oxygen atoms of a layer sit at $x\mathbf a_1$, $x\mathbf a_2$ and $-x(\mathbf a_1+\mathbf a_2)$. Ideal packing needs $x=1/3$; a rough real value is $x=0.306$. The real oxygen layer thus follows the reduced lattice only approximately, which matters when part (c) is interpreted.

### (b) Mismatch and coherent strain

Define the mismatch relative to the substrate spacing:

$$f=\frac{a_g-b}{b}=\frac{\sqrt3\,a_g}{a_s}-1.$$

A positive value means that the free film has the larger spacing. The numbers give

$$f=\frac{0.3189-0.2747}{0.2747}=\frac{0.0442}{0.2747}=0.161.$$

The mismatch is about 16 percent of the reduced sapphire period. Changing $a_g$ by 0.0001 nm changes $f$ by 0.036 percentage points, so further digits would mean little with rough lattice constants.

A film forced to take the spacing $b$ changes its length from $a_g$ to $b$. Strain is measured relative to the free film, so the reference is now $a_g$. Since $a_g=b(1+f)$,

$$\varepsilon_{\rm coh}=\frac{b-a_g}{a_g}=\frac{b-b(1+f)}{b(1+f)}=-\frac{f}{1+f}=-0.139.$$

The minus sign means compression. For small $f$ the two measures have nearly equal size, because $-f/(1+f)\approx-f+f^2$. Here $f^2$ is more than two percentage points, and the distinction between 16 and 14 percent is visible. A strain of 14 percent is also far outside the small-strain regime of linear elasticity, so this value describes the geometry of a forced match and should not be inserted into Hooke's law.

### (c) Six periods against seven

From $a_g=b(1+f)$, the relative difference between $n$ film periods and $n+1$ substrate periods is

$$r_n=\frac{n a_g}{(n+1)b}-1=\frac{n(1+f)-(n+1)}{n+1}=\frac{nf-1}{n+1}.$$

It vanishes when $n=1/f$. With $f=0.1609$ this is $n=6.2$, and the nearest whole number is six. The lengths are

$$6a_g=1.9134\ \text{nm},\qquad 7b=1.9229\ \text{nm}.$$

Six GaN periods are shorter by 0.0095 nm, and the relative error is

$$r_6=\frac{6f-1}{7}=\frac{0.9654-1}{7}\approx-0.005,$$

or about $-0.5$ percent of $7b$. The neighbouring choices are worse:

- five against six gives $-3.3$ percent;
- seven against eight gives $+1.6$ percent.

As the number of GaN periods grows beyond six, the first pair with a smaller relative error is 19 against 22, at $+0.26$ percent. It is a much longer pattern. Which pair comes first depends on the last digit of the input: 13 against 15 gives $+0.61$ percent here, but it beats six against seven if $a_g$ is 0.3186 nm or $a_s$ is 0.4763 nm.

The formula also shows what the near match means. Writing

$$r_6=\frac67\left(f-\frac16\right)$$

makes it clear that the match would be exact at $f=1/6$, or 16.67 percent. The actual mismatch is 16.09 percent, and the small difference between these two numbers, multiplied by $6/7$, is the remaining error. A large mismatch and a good match over six periods are therefore compatible: the first compares one period with one, the second compares six with seven.

To close the gap by strain, the film would have to be stretched by

$$\frac{7b}{6a_g}-1=+0.50\ \text{percent}.$$

This strain is tensile, whereas the coherent strain in (b) is compressive. The sign changes because leaving one substrate site in seven without a partner slightly overcorrects the mismatch.

The gap should not be read as the accuracy with which atoms meet at a real interface. It compares only the two ends of a block. Inside a rigid block the third film site lies $3(a_g-b)=0.133$ nm, nearly $b/2$, from its nearest substrate site. The substrate atoms also do not sit exactly on the reduced lattice. With $x=0.306$, each oxygen atom is displaced from its ideal site by

$$\left(\tfrac13-x\right)a_s=0.013\ \text{nm},$$

which is comparable to the gap of 0.0095 nm. The ratio is 1.4 with these constants and about 1.0 with $a_g=0.3186$ nm and $a_s=0.4763$ nm. The displacement points along a sapphire $a$ axis, so its part along the GaN row is $0.013\cos30^\circ=0.011$ nm for two of the three oxygen atoms of a layer and zero for the third. The six nearest oxygen distances within a layer range from 0.252 to 0.287 nm, instead of all being equal to $b$. The 6:7 match is a statement about average lattices; it does not give the offsets between individual atoms.

### (d) Mean spacing of unpaired sites

Along a long length $L$ there are $L/b$ substrate sites and $L/a_g$ film sites. The excess of substrate sites per unit length is the inverse of the mean spacing $D$:

$$\frac1D=\frac1b-\frac1{a_g}=\frac{a_g-b}{a_g b},
\qquad D=\frac{a_g b}{a_g-b}=\frac{a_g}{f}.$$

Therefore

$$D=\frac{0.3189\ \text{nm}}{0.1609}=1.98\ \text{nm},$$

which is 6.2 GaN periods or 7.2 reduced sapphire periods.

This is not a whole number of periods, so rigid lattices cannot repeat the 6:7 block for ever. To see what they do instead, pair each film site with its nearest substrate site. Film site $n$ lies at

$$\frac{n a_g}{b}=n+nf$$

in units of $b$. Its partner is found by rounding this number. A substrate site is skipped whenever $nf$ passes a half-integer, and two such passages are separated on average by $1/f=6.2$ steps. Since $n$ is whole, each block contains either six or seven film periods. If $p$ is the fraction of blocks with six, the average requires

$$6p+7(1-p)=\frac1f\quad\Longrightarrow\quad p=7-\frac1f=0.785.$$

About 78 percent of the blocks are 6:7, and the rest are 7:8; changing $a_g$ by 0.0001 nm moves this fraction by about 1.4 percentage points. Pairing 200,000 successive GaN sites in this way and counting the blocks gives the same fraction. The occasional 7:8 block, whose error is positive, cancels the negative errors that the 6:7 blocks accumulate.

These blocks are the geometric basis of misfit dislocations. If the atoms near the interface relax so that most film sites sit close to a substrate site, the disregistry gathers around the unpaired sites. Each one then marks one extra period $b$ on the sapphire side, because sapphire has the smaller spacing. The site planes normal to the row are $b/2$ apart, so this extra period holds two extra half-planes. Such registry has a price: two neighbouring film sites that sit on neighbouring substrate sites are $b$ apart, which is locally the 14 percent compression of (b). How far a real interface goes toward it depends on the bonding and is not fixed by geometry. The length $D$ is measured along a GaN $a$ row; the perpendicular distance between dislocation lines depends also on their direction. The count is also one-dimensional: it takes a GaN row that lies on a substrate row. The rows themselves are mismatched by the same ratio, so over the whole plane the fraction of reduced sites without a partner is $1-(b/a_g)^2$, about 26 percent, and not $1-b/a_g$, about 14 percent. The geometry gives these mean densities for a fully relaxed film. It does not give the width of the dislocation cores, nor does it show that relaxation locks the interface into a perfect 6:7 sequence.

Two limits help in reading the formula. As $f\to0$, $D$ grows without bound, because equal lattices need no unpaired sites. When $f=1/n$ for a whole number $n$, each block has exactly $n$ film periods, provided that a film site lying midway between two substrate sites is always assigned to the same side. If the film had the smaller spacing, $a_g-b$ would be negative, the spacing would be $a_gb/|a_g-b|$, and the unpaired sites would belong to the film.

### (e) A cell built from true sapphire vectors

Seven is not a multiple of three, so by (a) the vector $7\mathbf u$ is not a sapphire translation. A general vector between columns is

$$m\mathbf u+n\mathbf v=\frac{(2m+n)\mathbf a_1+(m+2n)\mathbf a_2}{3},$$

with whole $m$ and $n$. The first coefficient is whole when $2m+n$ is a multiple of three. Since $2m+n=3m+(n-m)$, this means that $n-m$ is a multiple of three. The second coefficient is then whole as well, because $m+2n=3m+2(n-m)$.

The choice $m=n=7$ meets the condition:

$$7(\mathbf u+\mathbf v)=7(\mathbf a_1+\mathbf a_2).$$

Vectors of equal length at 120 degrees add to a vector of that same length, so this one has length $7a_s=3.331$ nm. The corresponding GaN vector is six times the sum of two GaN lattice vectors 60 degrees apart. Such a sum has length $2a_g\cos30^\circ=\sqrt3\,a_g$, which gives $6\sqrt3\,a_g=3.314$ nm. The ratio of the two lengths is

$$\frac{6\sqrt3\,a_g}{7a_s}=\frac{6a_g}{7b},$$

so the relative error is again $-0.5$ percent.

The near-common cell has this edge in both directions. It contains $7^2=49$ sapphire surface cells and $(6\sqrt3)^2=108$ GaN surface cells. At the fixed 30 degree orientation, a search over lattice vectors of both crystals found no shorter pair whose vector difference is below 0.6 percent of the sapphire vector. A periodic calculation of this interface with a residual strain near half a percent would need a cell of about this size, which has three times the area of a cell of six by six GaN periods (108 GaN surface cells against 36).

### Comparison with real wafers

The lattice constants used here are typical of real GaN and sapphire, and the mismatch of about 16 percent is the one that applies to GaN directly on sapphire in this orientation. Growth can also start with a thin nucleation layer of another material. If that layer is AlN, the interface with sapphire has the AlN mismatch, roughly 13 percent, and the numbers for $D$ and the 6:7 match no longer describe it. Temperature moves the GaN result much less, as the first variation shows. The density of dislocations that thread up through a device layer is a separate matter: it depends on how the film nucleates and grows, and it cannot be obtained from $f$ alone.

## Variation 1: the growth temperature

**Question.** Growth takes place near 1300 K, and the lattice constants above hold at 300 K. Take rough mean expansion coefficients $\alpha_g=5.6\times10^{-6}$ per K and $\alpha_s=7.5\times10^{-6}$ per K. How do the mismatch and the 6:7 match change, and what strain remains after cooling?

**Solution.** With $\Delta T=1000$ K, both spacings expand, and

$$1+f_{\rm hot}=(1+f)\frac{1+\alpha_g\Delta T}{1+\alpha_s\Delta T}.$$

Both products $\alpha\Delta T$ are below one percent. To first order in them,

$$f_{\rm hot}-f\approx(1+f)(\alpha_g-\alpha_s)\Delta T
=1.161\times(-0.0019)=-0.0022.$$

The mismatch falls from 16.1 to 15.9 percent, because sapphire expands more than GaN. This moves $f$ further from $1/6$. The 6:7 error therefore grows in size, from $-0.50$ to $-0.68$ percent, and $D$ increases from 1.98 to 2.02 nm. A change that is minor for the mismatch is appreciable for the much smaller residual.

Now suppose that the film is fully relaxed at 1300 K. During cooling it keeps its number of unpaired sites and follows a thick substrate that does not bend. Its in-plane length shrinks by the sapphire factor, while its free length would shrink by the GaN factor. Its final strain is

$$\varepsilon=\frac{1+\alpha_g\Delta T}{1+\alpha_s\Delta T}-1\approx(\alpha_g-\alpha_s)\Delta T=-0.19\ \text{percent}.$$

The film ends in compression. The size rests on the difference of two rough coefficients: a change of $0.6\times10^{-6}$ per K in either one moves it by 0.06 percentage points, so $\alpha_g=5.0\times10^{-6}$ per K would give $-0.25$ percent. Bending of the wafer, further relaxation, or strain already present at growth would change this value.

## Variation 2: no rotation

**Question.** Suppose instead that the two $a$ axes were parallel. Does the quality of the near match explain why the film is rotated?

**Solution.** The one-to-one comparison is now with $a_s$ itself:

$$\frac{a_g}{a_s}-1=-0.33.$$

The mismatch is twice as large in size and has the opposite sign. But three GaN periods measure $3a_g=0.957$ nm and two sapphire periods $2a_s=0.952$ nm, so

$$\frac{3a_g}{2a_s}-1=+0.54\ \text{percent}.$$

This is almost as close as the 6:7 match, over a shorter length, and it uses a true sapphire repeat. Near coincidence alone therefore does not select the rotated orientation. What the rotation does achieve is to align the close-packed rows of GaN with those of the reduced site lattice, and so approximately with the oxygen rows. It is plausible that bonding across the interface favours this alignment, but showing it requires interface energies, which lattice geometry does not supply.

The numerical output below lists the main values, several of them to more digits.

## Numbers as computed

```
GaN lattice constant a_g: 0.3189 nm
sapphire lattice constant a_s: 0.4758 nm
reduced sapphire period b: 0.27470 nm
difference a_g - b: 0.04420 nm
rotated mismatch f, relative to b: 16.09 %
coherent film strain, relative to a_g: -13.86 %
unrotated mismatch: -32.98 %
Al sites filled per double layer: 2 of 3
six GaN periods: 1.9134 nm
seven reduced periods: 1.9229 nm
length gap 6 a_g - 7 b: -0.00952 nm
6:7 residual, relative to 7 b: -0.495 %
GaN strain to force 6:7: 0.498 %
mismatch for exact 6:7: 16.67 %
5:6 residual: -3.26 %
7:8 residual: 1.58 %
first better pair: 19:22 (GaN:reduced)
residual of that pair: 0.259 %
unrotated 3:2 residual: 0.54 %
mean unpaired-site spacing D: 1.982 nm
D in GaN periods: 6.215 periods
D in reduced periods: 7.215 periods
fraction of 6:7 blocks: 78.5 %
fraction of 7:8 blocks: 21.5 %
true sapphire repeat along row: 0.8241 nm
near-common cell edge, sapphire: 3.3306 nm
near-common cell edge, GaN: 3.3141 nm
surface cells in it, sapphire and GaN: 49 108
room temperature: 300 K
growth temperature: 1300 K
GaN expansion coefficient: 5.6 1e-6/K
sapphire expansion coefficient: 7.5 1e-6/K
mismatch at growth: 15.87 %
mismatch change on heating: -0.219 points
6:7 residual at growth: -0.683 %
D at growth: 2.021 nm
film strain after cooling: -0.189 %
Al internal coordinate z: 0.352 (fraction of c)
O internal coordinate x: 0.306 (fraction of a_s)
shortest in-layer O-O distance: 0.2522 nm
longest of six O-O distances: 0.2866 nm
O displacement from ideal site: 0.01301 nm
O displacement / 6:7 length gap: 1.37 (ratio)
test change of a_g: 0.0001 nm
resulting change of f: 0.036 points
```
